# Why a diffuse interface separates in-plane conduction in metal bilayers: a numerical check

```python
"""
Result under test: two metal layers joined by a completely diffuse interface
have in-plane sheet conductance G = G1 + G2, each Gi being that of a separate
film with diffuse surfaces, whatever the probability of crossing the interface.

Symbols: d = thicknesses (nm), lam = bulk mean free paths (nm), mu = |cos| of
the angle to the layer normal, S / R = probabilities of coherent transmission /
reflection, cross = probability that a diffusely scattered electron changes
layer, alpha = grain-boundary strength. The matrix G[i, j] links current in
one layer to field in the other. Outer surfaces are diffuse.
Trajectory averages (with real crossings) are compared with the formulas.
"""
import numpy as np
from scipy.integrate import quad
from scipy import constants as const

rng = np.random.default_rng(20)
d = np.array([20.0, 3.0])
lam = np.array([40.0, 7.0])
fermi_ev = 7.0
other_fermi_ev = 5.0
n_traj = 400000

k_f = np.sqrt(2 * const.m_e * fermi_ev * const.e) / const.hbar
c_si = const.e**2 * k_f**2 / (3 * np.pi**2 * const.hbar)   # S/m^2
to_ms = c_si * 1e-18 * 1e3                                 # mS per nm^2


def integral(f):
    return quad(f, 0, 1, epsabs=1e-10, epsrel=1e-9, limit=200)[0]


def memory(i, mu, free=lam):
    return free[i] * (1 - np.exp(-d[i] / (free[i] * mu)))


def film(i, free=lam):
    loss = integral(lambda m: m * (1 - m*m) * memory(i, m, free))
    return to_ms * (free[i] * d[i] - 1.5 * free[i] * loss)


def coherent(i, j, free=lam):
    return 0.75 * to_ms * integral(
        lambda m: m * (1 - m*m) * memory(i, m, free) * memory(j, m, free))


def grain_formulas(alpha):
    """Film conductances and coherent coupling with direction-dependent
    mean free path lam*|nx|/(|nx|+alpha), by quadrature over directions."""
    x, w = np.polynomial.legendre.leggauss(120)
    mu, wm = (x + 1) / 2, w / 2
    phi, wp = (x + 1) * np.pi / 4, w * np.pi / 4     # one quadrant
    nx = np.sqrt(1 - mu[:, None]**2) * np.cos(phi)[None, :]
    weight = 4 * wm[:, None] * wp[None, :] * nx**2 * 3 / (4 * np.pi)
    m = mu[:, None]
    own, carried = [], []
    for i in range(2):
        free = lam[i] * nx / (nx + alpha[i])
        a = free * (1 - np.exp(-d[i] / (free * m)))
        own.append(to_ms * np.sum(weight * 2 * (free * d[i] - free * m * a)))
        carried.append(a)
    coupling = to_ms * np.sum(weight * m * carried[0] * carried[1])
    return np.array(own), coupling


def trajectories(start, S, R, cross, keep_azimuth, alpha):
    """Follow electrons from a uniform start in one layer to a bulk collision.
    Returns means and standard errors of 3*d*nx(0)*X_j in nm^2, where X_j is
    the x displacement gathered in layer j, and the crossing counts."""
    cross = np.asarray(cross, float)
    alpha = np.asarray(alpha, float)
    n = n_traj
    ident = np.arange(n)
    layer = np.full(n, start)
    depth = rng.random(n) * d[start]          # distance from the interface
    toward = rng.random(n) < 0.5              # moving toward the interface
    mu = 1 - rng.random(n)
    phi = 2 * np.pi * rng.random(n)
    budget = rng.exponential(size=n)          # free path in units of its mean
    nx_start = np.sqrt(1 - mu**2) * np.cos(phi)
    shift = np.zeros((2, n))
    crossings = np.zeros(n)
    while ident.size:
        nx = np.sqrt(1 - mu**2) * np.cos(phi)
        free = lam[layer] * np.abs(nx) / (np.abs(nx) + alpha[layer])
        gap = np.where(toward, depth, d[layer] - depth) / mu
        step = np.minimum(gap, budget * free)
        shift[layer, ident] += step * nx
        hit = gap < budget * free
        budget = (budget - gap / free)[hit]
        ident, layer, mu = ident[hit], layer[hit], mu[hit]
        phi, at_interface = phi[hit], toward[hit]
        size = ident.size
        u = rng.random(size)
        diffuse = ~at_interface | (u >= S + R)
        flip = at_interface & (u < S)
        flip |= at_interface & diffuse & (rng.random(size) < cross[layer])
        mu = np.where(diffuse, np.sqrt(1 - rng.random(size)), mu)
        new_phi = 2 * np.pi * rng.random(size)
        redraw = diffuse & ~(at_interface & keep_azimuth)
        phi = np.where(redraw, new_phi, phi)
        layer = np.where(flip, 1 - layer, layer)
        crossings[ident] += flip
        depth = np.where(at_interface, 0.0, d[layer])
        toward = ~at_interface
    sample = 3 * d[start] * nx_start * shift
    return (sample.mean(axis=1), sample.std(axis=1) / np.sqrt(n),
            crossings)


# Formula values
own = np.array([film(0), film(1)])
K = np.array([[coherent(i, j) for j in range(2)] for i in range(2)])
I = [integral(lambda m, i=i: m * np.sqrt(1 - m*m) * memory(i, m))
     for i in range(2)]
azimuth_coupling = 1.5 * to_ms * I[0] * I[1]
grain_reflection = 0.3
alpha = lam / d * grain_reflection / (1 - grain_reflection)
own_grain, K12_grain = grain_formulas(alpha)
own_check, K12_check = grain_formulas(np.zeros(2))
assert np.allclose(own_check, own, rtol=1e-4)
assert abs(K12_check / K[0, 1] - 1) < 1e-4

bare = np.diag(own)
swap = np.array([[0.0, 1.0], [1.0, 0.0]])
ratio = other_fermi_ev / fermi_ev
unequal_cross = (ratio / (1 + ratio), 1 / (1 + ratio))
none = (0.0, 0.0)
one = np.ones(2)
sphere = np.array([1.0, ratio])
# label, S, R, cross, keep azimuth, alpha, row weights, expected matrix
cases = [
    ("diffuse, none cross", 0, 0, (0, 0), False, none, one, bare),
    ("diffuse, half cross", 0, 0, (.5, .5), False, none, one, bare),
    ("diffuse, all cross", 0, 0, (1, 1), False, none, one, bare),
    ("diffuse, unequal spheres", 0, 0, unequal_cross, False, none, sphere,
     np.diag(own * sphere)),
    ("diffuse, with grains", 0, 0, (1, 1), False, alpha, one,
     np.diag(own_grain)),
    ("transparent", 1, 0, (0, 0), False, none, one, bare + K[0, 1] * swap),
    ("mirror", 0, 1, (0, 0), False, none, one, bare + np.diag(np.diag(K))),
    ("mixed S=0.3 R=0.2", .3, .2, (.7, .7), False, none, one,
     bare + .2 * np.diag(np.diag(K)) + .3 * K[0, 1] * swap),
    ("azimuth kept, all cross", 0, 0, (1, 1), True, none, one,
     bare + azimuth_coupling * swap),
]

print("INPUTS (round model values)")
print(f"thicknesses: {d[0]:.0f}, {d[1]:.0f} nm")
print(f"mean free paths: {lam[0]:.0f}, {lam[1]:.0f} nm")
print(f"Fermi energy: {fermi_ev:.1f} eV, k_F = {k_f*1e-9:.2f} 1/nm")
rho_bulk = 1e8 / (c_si * lam * 1e-9)
print(f"bulk resistivities: {rho_bulk[0]:.2f}, {rho_bulk[1]:.2f} uOhm cm")

print("TRAJECTORIES vs FORMULA: G11, G22, G21 in mS")
totals, total_errors = {}, {}
for label, S, R, cross, keep, al, weights, expected in cases:
    mean, error = np.zeros((2, 2)), np.zeros((2, 2))
    for start in range(2):
        m, e, count = trajectories(start, S, R, cross, keep, al)
        mean[start] = to_ms * weights[start] * m
        error[start] = to_ms * weights[start] * e
        if label == "diffuse, all cross":
            if start == 0:
                crossed_1 = np.mean(count > 0)
            else:
                crossed_2, number_2 = np.mean(count > 0), count.mean()
    # five standard errors: purely statistical tolerance
    assert np.all(np.abs(mean - expected) <= 5 * error + 1e-9), label
    assert error[0, 0] < 0.01 * expected[0, 0]
    assert error[1, 1] < 0.02 * expected[1, 1]
    assert max(error[0, 1], error[1, 0]) < 0.05 * K[0, 1]
    totals[label] = mean.sum()
    total_errors[label] = np.sqrt(2 * np.sum(error**2))
    print(f"{label}:")
    print(f"  run {mean[0,0]:.1f}, {mean[1,1]:.2f}, {mean[1,0]:.2f}"
          f" (+-{error[1,0]:.2f}); formula {expected[0,0]:.1f},"
          f" {expected[1,1]:.2f}, {expected[1,0]:.2f}")
assert crossed_1 > 0.1 and crossed_2 > 0.1
gap_error = np.hypot(total_errors["mirror"], total_errors["transparent"])
assert totals["mirror"] - totals["transparent"] > 5 * gap_error

# Drift carried to the interface by electrons with v_x > 0: backward trace
arrival = np.array([4 / np.pi * I[i] for i in range(2)])
for i in range(2):
    mu = np.sqrt(1 - rng.random(n_traj))
    phi = np.pi * (rng.random(n_traj) - 0.5)
    path = np.minimum(rng.exponential(lam[i], n_traj), d[i] / mu)
    trace = path * np.sqrt(1 - mu**2) * np.cos(phi)
    assert abs(trace.mean() - arrival[i]) < 5 * trace.std() / n_traj**0.5

G = own.sum()
G_bulk = to_ms * np.sum(lam * d)
G_transparent = G + 2 * K[0, 1]
G_mirror = G + K[0, 0] + K[1, 1]
print("WORKED EXAMPLE")
print(f"start in layer 1, cross before collision: {100*crossed_1:.1f} %")
print(f"start in layer 2, cross before collision: {100*crossed_2:.1f} %")
print(f"mean crossings, start in layer 2: {number_2:.2f}")
print(f"arrival drift, v_x>0, layer 1: {arrival[0]:.2f} nm")
print(f"arrival drift, v_x>0, layer 2: {arrival[1]:.2f} nm")
print(f"film / bulk conductivity, layer 1: {own[0]/(to_ms*lam[0]*d[0]):.3f}")
print(f"film / bulk conductivity, layer 2: {own[1]/(to_ms*lam[1]*d[1]):.3f}")
print(f"G with bulk conductivities: {G_bulk:.1f} mS")
print(f"G diffuse interface = G1+G2: {G:.1f} mS")
G_atomic = G * 1e-3 * const.hbar / const.e**2
print(f"same in atomic units (e^2/hbar): {G_atomic:.0f}")
print(f"sheet resistance, diffuse: {1e3/G:.3f} Ohm")
print(f"G transparent: {G_transparent:.1f} mS,"
      f" gain {100*(G_transparent/G-1):.2f} %")
print(f"G mirror: {G_mirror:.1f} mS, gain {100*(G_mirror/G-1):.2f} %")
print(f"layer 2 share of G: {100*own[1]/G:.2f} %")

# Sizes of neglected effects, for the same layers
hot = 373.0
hot_lam = lam * 300.0 / hot              # phonon-limited scaling from 300 K
G_hot = film(0, hot_lam) + film(1, hot_lam)
kt = const.k * hot / const.e
current_density = 1e10                  # A/m^2, equal to 1 MA/cm^2
resistivity = d.sum() * 1e-9 / (G * 1e-3)
field_energy = resistivity * current_density * lam[0] * 1e-9
width = 1000.0
print("NEGLECTED EFFECTS")
print(f"grains: size = thickness, reflection {grain_reflection:.1f}")
print(f"  G diffuse with grains: {own_grain.sum():.1f} mS,"
      f" change {100*(own_grain.sum()/G-1):.1f} %")
print(f"  transparent gain with grains:"
      f" {200*K12_grain/own_grain.sum():.2f} %")
print(f"G at {hot:.0f} K, paths scaled as 1/T from 300 K: {G_hot:.1f} mS,"
      f" change {100*(G_hot/G-1):.1f} %")
print(f"layer 2 Fermi energy {other_fermi_ev:.0f} eV, same path:"
      f" G change {100*(ratio-1)*own[1]/G:.2f} %")
print(f"10 % coherent transmission: G change {20*K[0,1]/G:.2f} %")
print(f"10 % coherent reflection: G change {10*(K[0,0]+K[1,1])/G:.2f} %")
subbands = k_f * d * 1e-9 / np.pi
print(f"subbands k_F d/pi: {subbands[0]:.0f}, {subbands[1]:.0f}")
print(f"side walls, {width:.0f} nm strip, overestimate 3 lam/(8 width):"
      f" {100*3*lam[0]/(8*width):.1f} %")
print(f"field energy per path at 1 MA/cm2: {field_energy:.1e} eV")
print(f"kT at {hot:.0f} K: {kt:.4f} eV, kT/E_F = {kt/fermi_ev:.4f}")
print("done: every assertion held")
```

It prints:

```
INPUTS (round model values)
thicknesses: 20, 3 nm
mean free paths: 40, 7 nm
Fermi energy: 7.0 eV, k_F = 13.55 1/nm
bulk resistivities: 1.66, 9.46 uOhm cm
TRAJECTORIES vs FORMULA: G11, G22, G21 in mS
diffuse, none cross:
  run 633.9, 15.39, 0.00 (+-0.00); formula 630.6, 15.41, 0.00
diffuse, half cross:
  run 630.6, 15.43, 0.10 (+-0.12); formula 630.6, 15.41, 0.00
diffuse, all cross:
  run 632.3, 15.43, 0.06 (+-0.15); formula 630.6, 15.41, 0.00
diffuse, unequal spheres:
  run 627.7, 11.02, 0.05 (+-0.09); formula 630.6, 11.01, 0.00
diffuse, with grains:
  run 398.3, 9.34, 0.11 (+-0.05); formula 396.6, 9.37, 0.00
transparent:
  run 627.7, 15.43, 31.66 (+-0.19); formula 630.6, 15.41, 31.81
mirror:
  run 827.0, 20.73, 0.00 (+-0.00); formula 826.3, 20.58, 0.00
mixed S=0.3 R=0.2:
  run 671.6, 16.45, 9.40 (+-0.15); formula 669.8, 16.44, 9.54
azimuth kept, all cross:
  run 630.3, 15.47, 23.20 (+-0.16); formula 630.6, 15.41, 23.45
WORKED EXAMPLE
start in layer 1, cross before collision: 40.2 %
start in layer 2, cross before collision: 44.3 %
mean crossings, start in layer 2: 0.56
arrival drift, v_x>0, layer 1: 10.22 nm
arrival drift, v_x>0, layer 2: 1.64 nm
film / bulk conductivity, layer 1: 0.522
film / bulk conductivity, layer 2: 0.486
G with bulk conductivities: 1240.1 mS
G diffuse interface = G1+G2: 646.0 mS
same in atomic units (e^2/hbar): 2654
sheet resistance, diffuse: 1.548 Ohm
G transparent: 709.6 mS, gain 9.85 %
G mirror: 846.9 mS, gain 31.10 %
layer 2 share of G: 2.39 %
NEGLECTED EFFECTS
grains: size = thickness, reflection 0.3
  G diffuse with grains: 406.0 mS, change -37.2 %
  transparent gain with grains: 5.48 %
G at 373 K, paths scaled as 1/T from 300 K: 571.1 mS, change -11.6 %
layer 2 Fermi energy 5 eV, same path: G change -0.68 %
10 % coherent transmission: G change 0.98 %
10 % coherent reflection: G change 3.11 %
subbands k_F d/pi: 86, 13
side walls, 1000 nm strip, overestimate 3 lam/(8 width): 1.5 %
field energy per path at 1 MA/cm2: 1.4e-05 eV
kT at 373 K: 0.0321 eV, kT/E_F = 0.0046
done: every assertion held
```
